# Why a Monolayer Channel Still Has a Finite Electrostatic Scale Length

Suppose the gate length of a double-gate monolayer transistor is chosen from the square-root scale length

$$\lambda_{\rm sr}=\sqrt{\frac{\varepsilon_\parallel t_s t}{2\varepsilon_{\rm ox}}},$$

where $t_s$ and $\varepsilon_\parallel$ are the thickness and in-plane relative permittivity of the channel, and $t$ and $\varepsilon_{\rm ox}$ are those of the oxide on each side. For the MoS2-like example below, this formula says that a 4.4 nm gate suffices for a subthreshold swing of 70 mV/decade at 300 K. Solving the electrostatics of the oxide as well raises the required length to about 10 nm. The formula also suggests that an ever thinner channel removes short-channel effects at any oxide thickness. That conclusion is false.

## A channel of zero thickness

Let a uniform dielectric fill the space between two grounded gates at $y=\pm t$. A contact of zero thickness, held at unit potential, occupies $y=0$, $x<0$. For $x>0$ the plane $y=0$ is the place of a channel with no thickness, no charge and no polarizability of its own. The square-root formula gives it a scale length of zero.

By mirror symmetry it is enough to treat $0<y<t$. The conditions are $\phi=0$ on the gate, $\phi=1$ on the contact, and $\partial_y\phi=0$ at $y=0$, $x>0$. The bounded solution is

$$\phi(x,y)=\frac{2}{\pi}\,{\rm Re}\,\arcsin s,\qquad s=e^{-\pi(x+iy)/2t}.$$

Each condition can be checked.

- **Laplace's equation.** Inside the strip, the phase of $s$ lies between $-\pi/2$ and $0$, so $s$ is in the open fourth quadrant. There $\arcsin s$ is analytic, and its real part is harmonic.
- **Gate.** At $y=t$, $s=-i\rho$ with $\rho=e^{-\pi x/2t}$. Since $\arcsin(-i\rho)=-i\,{\rm arsinh}\,\rho$, the real part vanishes.
- **Contact.** At $y=0$, $x<0$, $s$ is real and greater than 1. The value $w=\arcsin s$ has the form $\pi/2+i\eta$, because $\sin(\pi/2+i\eta)=\cosh\eta$. Its real part is $\pi/2$, so $\phi=1$.
- **Channel plane.** At $y=0$, $x>0$, $0<s<1$ and $\arcsin s$ is real. Its imaginary part is zero along this line, so the Cauchy–Riemann relation $\partial_y{\rm Re}\,w=-\partial_x{\rm Im}\,w$ gives $\partial_y\phi=0$.

The potential in the channel plane is therefore

$$\phi(x,0)=\frac{2}{\pi}\arcsin\!\left(e^{-\pi x/2t}\right)\simeq\frac{2}{\pi}e^{-\pi x/2t}\qquad(x\gg t).$$

The decay length is $2t/\pi$, not zero. For $t=3$ nm it is 1.91 nm. The permittivity has dropped out because the dielectric is uniform. The contact's field reaches along the channel plane through the oxide, and no thinning of the channel closes that path.

## The general statement

Now let the channel occupy $|y|<t_s/2$, with in-plane and normal permittivities $\varepsilon_\parallel$ and $\varepsilon_\perp$. The gates are identical planes at distance $t$ from its faces, and each gap is filled by a single uniform, isotropic oxide. The device is in subthreshold, so mobile charge is neglected, and potentials are measured from the value that the gates impose on a long channel. Let $\lambda$ be the longest decay length. Then:

1. $\lambda>2t/\pi$ for every positive $t_s$.
2. $\lambda\to2t/\pi$ as $t_s\to0$ with the permittivities held fixed.

**Proof.** Put $\phi=e^{-x/\lambda}Y(y)$ in Gauss's law. Two $x$-derivatives give $1/\lambda^2$, hence

$$(\varepsilon_\perp Y')'+\frac{\varepsilon_\parallel}{\lambda^2}Y=0,\qquad Y=0\ \text{at the gates},$$

with both permittivities equal to $\varepsilon_{\rm ox}$ in the oxide. The longest $\lambda$ belongs to the lowest eigenvalue $1/\lambda^2$. Its eigenfunction has no node between the gates, and in a mirror-symmetric stack it is even. With $\kappa=\sqrt{\varepsilon_\parallel/\varepsilon_\perp}$, the solutions for $y>0$ are

$$Y=A\cos\frac{\kappa y}{\lambda}\ \text{(channel)},\qquad
Y=B\sin\frac{t_s/2+t-y}{\lambda}\ \text{(oxide)}.$$

At $y=t_s/2$ the potential and the normal displacement $-\varepsilon_\perp Y'$ are continuous:

$$A\cos\frac{\kappa t_s}{2\lambda}=B\sin\frac{t}{\lambda},\qquad
\varepsilon_\perp\frac{\kappa}{\lambda}A\sin\frac{\kappa t_s}{2\lambda}
=\frac{\varepsilon_{\rm ox}}{\lambda}B\cos\frac{t}{\lambda}.$$

Dividing the second equation by the first and using $\varepsilon_\perp\kappa=\sqrt{\varepsilon_\parallel\varepsilon_\perp}$ gives

$$\sqrt{\varepsilon_\parallel\varepsilon_\perp}\,\tan\frac{\kappa t_s}{2\lambda}
=\varepsilon_{\rm ox}\cot\frac{t}{\lambda}.$$

Let $1/\lambda$ grow from zero. The left side rises from zero, while the right side falls from infinity. They meet once before either $t/\lambda$ or $\kappa t_s/2\lambda$ reaches $\pi/2$. At this first crossing $t/\lambda<\pi/2$, which proves the first claim.

For the second, $1/\lambda$ stays below $\pi/2t$, so at fixed permittivities the argument of the tangent vanishes with $t_s$. The left side then tends to zero, and so must $\cot(t/\lambda)$. Hence $t/\lambda\to\pi/2$. ∎

The contact does not set this length. The potential beyond it is a sum of modes, and the amplitude of the slowest is the overlap of the contact's profile with $Y$, weighted by $\varepsilon_\parallel$. Since $Y$ has one sign, a non-negative profile that is not zero everywhere has a positive overlap. Its shape alters the amplitude, not $\lambda$.

## The thin sheet and its second limit

When $\kappa t_s/2\lambda\ll1$, the tangent may be replaced by its argument. The left side becomes $\varepsilon_\parallel t_s/2\lambda$, and $\varepsilon_\perp$ disappears:

$$\cot\frac{t}{\lambda}=\frac{a}{\lambda},\qquad
a=\frac{\varepsilon_\parallel t_s}{2\varepsilon_{\rm ox}}.$$

Set $\delta=\pi/2-t/\lambda$, so that $\tan\delta=a/\lambda$. Because $\tan\delta\ge\delta$, we have $\pi/2-t/\lambda\le a/\lambda$, or

$$\lambda\le\frac{2}{\pi}(t+a)\qquad\text{(thin sheet)}.$$

As $\tan\delta$ and $\delta$ differ first at order $\delta^3$, the right side is also the approximation to first order in $a/t$.

The condition in the second claim matters. An atomic layer can instead be described by a fixed sheet polarizability, proportional to $(\varepsilon_\parallel-1)t_s$. As $t_s\to0$, this fixes the product $\varepsilon_\parallel t_s$. If $t_s\to0$ with that product and $\varepsilon_\perp$ fixed, $a$ stays finite and $\lambda$ tends to the root of the sheet equation, which exceeds $2t/\pi$.

## What the square-root formula leaves out

Let $\psi(x)$ be the potential of a thin channel. If the oxide field is taken as vertical and uniform, it equals $\psi/t$ on each side. Gauss's law for a short piece of channel then reads

$$\varepsilon_\parallel t_s\psi''=\frac{2\varepsilon_{\rm ox}}{t}\psi,$$

whose decay length is $\sqrt{at}=\lambda_{\rm sr}$. The assumed field is consistent if the potential changes little along $x$ over a distance $t$, that is, if $\lambda\gg t$. With $\lambda=\sqrt{at}$ this means $a\gg t$. In that regime the sheet equation agrees: for small $t/\lambda$, $\cot(t/\lambda)\simeq\lambda/t$, and $\lambda^2\simeq at$. Thinning the channel at fixed permittivities leads out of this regime.

The missing contribution can be exhibited. Multiply the equation for $Y$ by $Y$ and integrate between the gates. One integration by parts, with $Y=0$ at both ends, gives

$$\frac{1}{\lambda^2}=\frac{\int\varepsilon_\perp Y'^2\,dy}{\int\varepsilon_\parallel Y^2\,dy}.$$

The lowest eigenvalue is the minimum of this quotient over continuous profiles that vanish at the gates, so any trial profile gives an upper bound on $1/\lambda^2$. Take $Y=1$ in the channel and a linear fall to zero in each oxide. The numerator is $2\varepsilon_{\rm ox}/t$. The denominator is $\varepsilon_\parallel t_s+2\varepsilon_{\rm ox}t/3$, since the mean of the squared linear profile is $1/3$. Therefore

$$\lambda^2\ge\frac{t}{2\varepsilon_{\rm ox}}\left(\varepsilon_\parallel t_s+\frac{2\varepsilon_{\rm ox}t}{3}\right)=at+\frac{t^2}{3}.$$

The first term is the square-root result. The second comes from lateral field in the oxide and survives when the channel vanishes.

## A monolayer between high-permittivity oxides

Take rough values for monolayer MoS2 between HfO2-like layers: $t_s=0.65$ nm, $\varepsilon_\parallel=15$, $\varepsilon_\perp=6$, $t=3$ nm and $\varepsilon_{\rm ox}=20$. Then

$$a=\frac{15\times0.65}{2\times20}=0.244\ \text{nm},\qquad
\lambda_{\rm sr}=\sqrt{0.244\times3}=0.855\ \text{nm}.$$

The numerical root of the matching equation is $\lambda=2.068$ nm; the sheet equation gives 2.064 nm. The trial-profile bound is 1.93 nm. With the permittivities fixed, thinning the channel gives:

| $t_s$ (nm) | $\lambda$ (nm) | $\lambda_{\rm sr}$ (nm) |
|---|---|---|
| 1.3 | 2.238 | 1.209 |
| 0.65 | 2.068 | 0.855 |
| 0.1 | 1.934 | 0.335 |
| 0.001 | 1.910 | 0.034 |

With $\varepsilon_\parallel t_s$ fixed instead, the value at $t_s=0.001$ nm is 2.064 nm.

**Amplitude.** To turn $\lambda$ into a swing, let the potential on the contact planes $x=0$ and $x=L$ be uniform across the channel and fall linearly to the gate value in the oxide. In the sheet model, let $z$ be distance from a gate, $u=t/\lambda$ and $Y=\sin(z/\lambda)$. Half the sheet contributes weight $a$ after division by $\varepsilon_{\rm ox}$. The overlap with the contact profile is

$$P=\int_0^t\frac{z}{t}\sin\frac{z}{\lambda}\,dz+a\sin u
=-\lambda\cos u+\frac{\lambda^2}{t}\sin u+a\sin u
=\frac{\lambda^2}{t}\sin u,$$

because $a=\lambda\cot u$. By the same relation, the norm is

$$N=\int_0^t\sin^2\frac{z}{\lambda}\,dz+a\sin^2u
=\frac t2-\frac\lambda4\sin2u+\frac\lambda2\sin2u
=\frac t2+\frac\lambda4\sin2u.$$

The mode's amplitude at the sheet, per unit contact potential, is

$$c=\frac{P\sin u}{N}=\frac{4\sin^2u}{u(2u+\sin2u)}=0.865.$$

**Swing.** Let $W$ be the long-channel barrier expressed as a voltage. At low drain bias both contacts lie at $W$ relative to the gate reference. Keeping the slowest mode,

$$\psi(x)=cW\,\frac{\sinh[(L-x)/\lambda]+\sinh(x/\lambda)}{\sinh(L/\lambda)},\qquad
\psi(L/2)=\frac{cW}{\cosh(L/2\lambda)}.$$

The actual barrier is $W-\psi(L/2)$. Gate voltage changes $W$ one for one, and thermionic current varies as the Boltzmann factor of the barrier, so

$$S=\frac{(k_BT/q)\ln10}{1-c/\cosh(L/2\lambda)}.$$

For $L=10$ nm at 300 K, $L/2\lambda=2.42$ and $\cosh(L/2\lambda)=5.68$. Thus $S=59.5/(1-0.865/5.68)=70.2$ mV/decade. The one-dimensional square-root model has $c=1$ and gives 59.9 mV/decade, almost the thermal limit.

**Drain bias.** With drain bias $V$, the contacts lie at $p=W$ and $r=W+V$. Writing $X=L/\lambda$,

$$\frac{\psi}{c}=p\cosh\frac x\lambda+\frac{r-p\cosh X}{\sinh X}\sinh\frac x\lambda .$$

A function $\alpha\cosh\xi+\beta\sinh\xi$ with $\alpha>|\beta|$ has minimum $\sqrt{\alpha^2-\beta^2}$. Using $\sinh^2X-\cosh^2X=-1$,

$$\psi_{\min}=\frac{c\sqrt{2pr\cosh X-p^2-r^2}}{\sinh X},$$

provided the minimum lies between the contacts, which for $r\ge p$ requires $p\cosh X>r$. For $W=0.35$ V, raising $V$ from 0 to 0.5 V lowers the barrier by 29.5 meV in this single-mode sheet model. The two-dimensional slab, averaged over the channel thickness, gives about 30.2 meV, with a swing of 70.5 mV/decade at zero bias and about 72 mV/decade at 0.5 V. The square-root model predicts 1.1 meV.

## Physical oxide thickness matters

The square-root length contains the oxide through $t/\varepsilon_{\rm ox}$ alone. It therefore cannot distinguish 3 nm of the high-permittivity oxide from 0.585 nm of SiO2 with $\varepsilon_{\rm ox}=3.9$: both give 0.855 nm. With the channel held fixed, the matching equation gives 2.07 nm and 0.96 nm. In the SiO2 stack $a$ exceeds $t$, and the square-root formula is much less wrong.

The thinner oxide has a cost. For a flat barrier of height $\Phi$ and tunnelling mass $m$, the exponential factor per attempt is $\exp(-2t\sqrt{2m\Phi}/\hbar)$. Rough values of 2 eV and 0.2 electron masses for HfO2, and 3 eV and 0.4 for SiO2, give $4\times10^{-9}$ and $1\times10^{-3}$. At equal equivalent thickness, shortening $\lambda$ is thus traded against gate tunnelling. Bulk permittivity, barrier and mass are only nominal for an SiO2 film this thin.

## Comparison with a real device

The numbers describe an idealized MoS2 transistor, not a measured one. Its contacts are simplified to planes with a prescribed potential. A zero-thickness contact that continues under the gates has $c\approx0.75$ instead of 0.865 once the channel's polarizability is included (the value $2/\pi$ found above holds for a uniform dielectric). This changes the swing from 70 to about 69 mV/decade. If the contacts are doped layers with $3\times10^{13}$ donors per cm², supplying the computed contact flux at zero drain bias would deplete about 2 nm at each end; lengthening the channel accordingly gives 63 mV/decade. This estimate ignores the weakening of the field as the contacts deplete, and the result also depends on whether the gates cover the contacts, so it is only a rough guide.

Thermionic emission is also incomplete at 10 nm. A numerical transmission calculation through the two-dimensional electrostatic barrier, with mass 0.5 electron masses, Boltzmann statistics and $V=0.5$ V, puts about one third of the current below the barrier top. The share runs from about 0.37 to 0.27 for masses from 0.4 to 0.7. The swing above therefore describes barrier control, not the full current, whose swing in this calculation is about 73 mV/decade. Mobile charge has a smaller effect: linear screening by $10^{11}$ electrons per cm² shortens $\lambda$ by about 2%. At 358 K the same formula gives 84 mV/decade. The nominal oxide field, $(W+V)/t$, is 2.8 MV/cm, and the slowest mode alone gives a lateral field of $c(W+V)/\lambda=3.6$ MV/cm at the drain. With all modes of the sheet model included, the field at the contact edge is about 6 MV/cm. Breakdown and interface traps are outside the model. These omissions affect whether a 10 nm device is usable, but they do not restore the square-root limit: in the uncharged stack with a single uniform, isotropic oxide, $\lambda$ remains above $2t/\pi$. The bound does not carry over to layered oxides, such as those with a low-permittivity seed layer next to the channel: 1 nm with permittivity 3.9 at the channel and 2 nm with permittivity 20 at the gate give $\lambda=1.78$ nm, below the 1.91 nm for $t=3$ nm. In an anisotropic dielectric the bound is multiplied by the square root of the ratio of its in-plane to normal permittivity.
